# A failing check and its repair

Subject: Angular dispersion of extraordinary polar phonons in wurtzite GaN.

```python
"""
Extraordinary polar phonons of a uniaxial crystal (optic axis z), no retardation.
Result under test: for a wavevector at angle theta to z the squared frequencies are
  W = (A+B)/2 +- sqrt(((A-B)/2)^2 + a*b*(Lp-Lz)*(Tp-Tz)),
  A = a*Lp + b*Lz,  B = a*Tz + b*Tp,  b = 1 - a,
  a = ep*sin^2/(ep*sin^2 + ez*cos^2),
the roots of eps_p(W)*sin^2 + eps_z(W)*cos^2 = 0.
T, L: squared transverse and longitudinal frequencies; e: high-frequency
dielectric constants; suffix p: perpendicular to z, suffix z: along z.
gamma: coupling of the reduced displacement w to the field (D = E + 4 pi P).
Arrays of two entries are ordered (perpendicular, z).
Internal frequency unit: 1000 cm^-1.
"""
import numpy as np
from scipy import constants as sc
from scipy.linalg import eig
from scipy.optimize import brentq

UNIT = 1000.0
FOUR_PI = 4 * np.pi
MEV = sc.h * sc.c * 100 / sc.e * 1e3      # meV per cm^-1


def lattice_modes(theta, azimuth, T, gamma, e_inf):
    """Solve the oscillator equations together with q.D = 0, E parallel to q."""
    q = np.array([np.sin(theta) * np.cos(azimuth),
                  np.sin(theta) * np.sin(azimuth), np.cos(theta)])
    pick = [0, 0, 1]
    g = gamma[pick] * q
    left = np.zeros((4, 4))
    left[:3, :3] = np.diag(T[pick])
    left[:3, 3] = -g
    left[3, :3] = FOUR_PI * g
    left[3, 3] = np.sum(e_inf[pick] * q**2)
    right = np.diag([1.0, 1.0, 1.0, 0.0])
    pairs, vectors = eig(left, right, homogeneous_eigvals=True)
    finite = np.abs(pairs[1]) > 1e-9
    assert finite.sum() == 3
    W = pairs[0][finite] / pairs[1][finite]
    assert np.max(np.abs(W.imag)) < 1e-7
    order = np.argsort(W.real)
    return W.real[order], vectors[:, finite][:, order], q


def weights(theta, e_inf):
    s2, c2 = np.sin(theta)**2, np.cos(theta)**2
    a = e_inf[0] * s2 / (e_inf[0] * s2 + e_inf[1] * c2)
    return a, 1 - a


def closed_form(theta, T, L, e_inf):
    a, b = weights(theta, e_inf)
    A = a * L[0] + b * L[1]
    B = a * T[1] + b * T[0]
    root = np.sqrt(((A - B) / 2)**2 + a * b * (L[0] - L[1]) * (T[0] - T[1]))
    return (A + B) / 2 - root, (A + B) / 2 + root


# Strongly anisotropic random crystals: L is found from the computed response.
rng = np.random.default_rng(4)
worst_random = 0.0
for trial in range(60):
    T_r = rng.uniform(0.2, 1.5, 2)
    gamma_r = rng.uniform(0.1, 0.6, 2)
    e_r = rng.uniform(1.5, 9.0, 2)
    L_r = np.zeros(2)
    for i in range(2):
        def response(W, i=i):
            displacement = gamma_r[i] / (T_r[i] - W)
            return e_r[i] + FOUR_PI * gamma_r[i] * displacement
        L_r[i] = brentq(response, T_r[i] + 1e-6, T_r[i] + 50, xtol=1e-14)
        assert abs(response(0.0) / e_r[i] - L_r[i] / T_r[i]) < 1e-9
        W_try = 0.1
        factorised = e_r[i] * (W_try - L_r[i]) / (W_try - T_r[i])
        assert abs(response(W_try) - factorised) < 1e-9
    angle = rng.uniform(0.05, 1.5)
    W_num, _, _ = lattice_modes(angle, rng.uniform(0, 6), T_r, gamma_r, e_r)
    W_law = np.sort([*closed_form(angle, T_r, L_r, e_r), T_r[0]])
    worst_random = max(worst_random, np.max(np.abs(W_num - W_law)))
assert worst_random < 1e-8

# Rough typical values for wurtzite GaN.
wT = np.array([560.0, 530.0])
wL = np.array([740.0, 735.0])
e_inf = np.array([5.2, 5.4])
T, L = (wT / UNIT)**2, (wL / UNIT)**2
gamma = np.sqrt(e_inf * (L - T) / FOUR_PI)


def eps(w):
    """Principal dielectric functions at frequency w in cm^-1."""
    W = (w / UNIT)**2
    return e_inf * (W - L) / (W - T)


def eps_long(w, theta):
    ep, ez = eps(w)
    return ep * np.sin(theta)**2 + ez * np.cos(theta)**2


def slope_long(w, theta, step=1e-3):
    return (eps_long(w + step, theta) - eps_long(w - step, theta)) / (2 * step)


degrees = np.arange(0, 91)
numeric = np.array([lattice_modes(np.radians(d), 0.0, T, gamma, e_inf)[0]
                    for d in degrees])
formula = np.array([closed_form(np.radians(d), T, L, e_inf) for d in degrees])
worst_gan = np.max(np.abs(numeric[:, [0, 2]] - formula))
assert worst_gan < 1e-9
assert np.max(np.abs(numeric[:, 1] - T[0])) < 1e-9      # ordinary mode
low = UNIT * np.sqrt(numeric[:, 0])
high = UNIT * np.sqrt(numeric[:, 2])
assert np.all(np.diff(low) < 0) and np.all(np.diff(high) > 0)
assert np.allclose([low[0], low[-1], high[0], high[-1]],
                   [wT[0], wT[1], wL[1], wL[0]], atol=1e-5)

# Laws for small anisotropy, and their leading error.
th = np.radians(degrees)
a, b = weights(th, e_inf)
A, B = a * L[0] + b * L[1], a * T[1] + b * T[0]
lead = a * b * (L[0] - L[1]) * (T[0] - T[1]) / (A - B)
inner = slice(5, 86)
assert np.all(np.abs((numeric[:, 2] - A - lead)[inner]) < 0.01 * lead[inner])
assert np.all(np.abs((B - numeric[:, 0] - lead)[inner]) < 0.01 * lead[inner])
err_A = np.max(np.abs(UNIT * np.sqrt(A) - high))
err_B = np.max(np.abs(UNIT * np.sqrt(B) - low))
s2, c2 = np.sin(th)**2, np.cos(th)**2
err_sA = np.max(np.abs(UNIT * np.sqrt(L[0] * s2 + L[1] * c2) - high))
err_sB = np.max(np.abs(UNIT * np.sqrt(T[1] * s2 + T[0] * c2) - low))

# From frequency back to angle.
w_pick = 545.0
ep_pick, ez_pick = eps(w_pick)
th_pick = np.arctan(np.sqrt(-ez_pick / ep_pick))
W_back = lattice_modes(th_pick, 0.0, T, gamma, e_inf)[0][0]
assert abs(UNIT * np.sqrt(W_back) - w_pick) < 1e-6


def pattern_and_field(theta):
    """Angle between w and q, and squared field of one quantum, per branch."""
    W, vec, q = lattice_modes(theta, 0.0, T, gamma, e_inf)
    tilt, field2 = [], []
    for j in (0, 2):
        v = vec[:, j] / vec[np.argmax(np.abs(vec[:, j])), j]
        v = v.real
        w = v[:3]
        direction = w / np.linalg.norm(w)
        expected = gamma[[0, 0, 1]] * q / (T[[0, 0, 1]] - W[j])
        expected /= np.linalg.norm(expected)
        assert abs(abs(direction @ expected) - 1) < 1e-9
        tilt.append(np.degrees(np.arccos(min(1.0, abs(direction @ q)))))
        freq = np.sqrt(W[j])
        strength = v[3]**2 / (w @ w) / (2 * freq)
        slope = slope_long(UNIT * freq, theta) * UNIT
        assert abs(strength * slope / FOUR_PI - 1) < 1e-5
        field2.append(strength)
    return tilt, field2


quarter = np.pi / 4
tilt45, field45 = pattern_and_field(quarter)
ratios = []
for d in range(2, 89):
    f2 = pattern_and_field(np.radians(d))[1]
    ratios.append(f2[0] / f2[1])
best = int(np.argmax(ratios))

# Retardation from the full Maxwell determinant.


def maxwell_det(w, k, theta):
    """k = q/(2 pi) and w both in cm^-1."""
    q = np.array([np.sin(theta), 0.0, np.cos(theta)])
    ep, ez = eps(w)
    matrix = np.eye(3) - np.outer(q, q) - (w / k)**2 * np.diag([ep, ep, ez])
    return np.linalg.det(matrix) * (k / w)**2


def retardation_shift(w0, k, theta):
    root = brentq(maxwell_det, w0 - 1, w0 + 1, args=(k, theta), xtol=1e-11)
    return root - w0


low45, high45 = low[45], high[45]
mass = 0.2
laser_nm, index = 532.0, 2.4
q_raman = FOUR_PI * index / laser_nm
energy = sc.h * sc.c * 100 * high45
q_el = np.sqrt(2 * mass * sc.m_e * energy) / sc.hbar * 1e-9
shifts = []
for q_nm in (q_raman, q_el):
    k = q_nm * 1e7 / (2 * np.pi)
    shift = retardation_shift(low45, k, quarter)
    first = (low45 / k)**2 * np.prod(eps(low45)) / slope_long(low45, quarter)
    assert abs(shift / first - 1) < 0.02
    shifts.append(shift)
shift_high = retardation_shift(high45, q_raman * 1e7 / (2 * np.pi), quarter)
q_one = q_raman * np.sqrt(abs(shifts[0]))

# Other neglected effects.
width = 10.0
damped = np.roots([1, 1j * width, -high45**2])
damping_shift = np.max(damped.real) - high45


def plasma_shift(density_cm3):
    wp = np.sqrt(density_cm3 * 1e6 * sc.e**2 / (sc.epsilon_0 * mass * sc.m_e))
    wp /= 2 * np.pi * sc.c * 100
    root = brentq(lambda w: eps_long(w, quarter) - (wp / w)**2,
                  high45, high45 + 500)
    return root - high45


thermal_speed = np.sqrt(sc.k * 300 / (mass * sc.m_e))
omega45 = 2 * np.pi * sc.c * 100 * high45
cold_raman = q_raman * 1e9 * thermal_speed / omega45
cold_el = q_el * 1e9 * thermal_speed / omega45
band_drop, c_axis = 50.0, 0.52
short_range = band_drop * np.sin(q_el * c_axis / 2)**2
distance = 3.0
interface = np.exp(-2 * q_el * distance)

print("GaN-like inputs are rough typical values")
print(f"input transverse: perp {wT[0]:.0f}, z {wT[1]:.0f} cm^-1")
print(f"input longitudinal: perp {wL[0]:.0f}, z {wL[1]:.0f} cm^-1")
print(f"input eps_inf: perp {e_inf[0]:.1f}, z {e_inf[1]:.1f}")
e0 = eps(0.0)
print(f"static eps: perp {e0[0]:.2f}, z {e0[1]:.2f}")
print(f"random crystals, worst error in W: {worst_random:.1e} (1000 cm^-1)^2")
print(f"GaN, worst error in W: {worst_gan:.1e} (1000 cm^-1)^2")
for d in range(0, 91, 15):
    print(f"theta {d:2d} deg: lower {low[d]:.2f}, upper {high[d]:.2f} cm^-1")
print(f"45 deg: weight a {a[45]:.4f}, b {b[45]:.4f}")
print(f"45 deg: A {A[45]*UNIT**2:.0f}, B {B[45]*UNIT**2:.0f} cm^-2")
cross = a[45] * b[45] * (L[0] - L[1]) * (T[0] - T[1]) * UNIT**4
print(f"45 deg: cross term under the root {cross:.4e} cm^-4")
print(f"45 deg: leading error in W {lead[45]*UNIT**2:.1f} cm^-2")
print(f"45 deg: lower {low45*MEV:.2f}, upper {high45*MEV:.2f} meV")
print(f"span: lower {low[0]-low[-1]:.2f}, upper {high[-1]-high[0]:.2f} cm^-1")
print(f"max error of sqrt(B) {err_B:.3f}, of sqrt(A) {err_A:.3f} cm^-1")
print(f"max error of sin^2 law: lower {err_sB:.3f}, upper {err_sA:.3f} cm^-1")
print(f"at {w_pick:.0f} cm^-1: eps perp {ep_pick:.2f}, z {ez_pick:.2f}")
print(f"at {w_pick:.0f} cm^-1: angle {np.degrees(th_pick):.2f} deg")
print(f"45 deg, w to q: lower {tilt45[0]:.2f}, upper {tilt45[1]:.2f} deg")
print(f"45 deg, field^2 lower/upper: {100*field45[0]/field45[1]:.3f} %")
print(f"largest field^2 ratio: {100*ratios[best]:.3f} % at {best+2} deg")
print(f"input mass {mass:.1f} m_e; laser {laser_nm:.0f} nm, index {index:.1f}")
print(f"q: Raman {q_raman:.4f}, electron at threshold {q_el:.3f} nm^-1")
print(f"retardation, lower, Raman q: {shifts[0]:.4f} cm^-1")
print(f"retardation, lower, electron q: {shifts[1]:.2e} cm^-1")
print(f"retardation, upper, Raman q: {shift_high:.1e} cm^-1")
print(f"q for 1 cm^-1 first-order shift, lower: {q_one:.4f} nm^-1")
print(f"assumed linewidth {width:.0f} cm^-1: shift {damping_shift:.3f} cm^-1")
for n in (1e16, 1e17, 1e18):
    print(f"carriers {n:.0e} cm^-3: upper shift {plasma_shift(n):.2f} cm^-1")
print(f"q v_th/omega at 300 K: Raman {cold_raman:.3f}, electron {cold_el:.3f}")
print(f"assumed band drop {band_drop:.0f} cm^-1, c axis {c_axis:.2f} nm")
print(f"short-range lowering at electron q along z, full drop assumed at pi/c: {short_range:.2f} cm^-1")
print(f"interface factor exp(-2qd), d = {distance:.0f} nm: {interface:.4f}")
print("all assertions hold")
```

It fails:

```
Traceback (most recent call last):
  File "check.py", line 165, in <module>
    f2 = pattern_and_field(np.radians(d))[1]
         ^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^
  File "check.py", line 156, in pattern_and_field
    assert abs(strength * slope / FOUR_PI - 1) < 1e-5
           ^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^
AssertionError
```

Diagnosis: The fault was in the program's numerical derivative of the longitudinal dielectric function, not in the physics. Near 0° and 90° the lower branch lies within a few hundredths of a cm⁻¹ of a pole of that function, so the fixed step of 0.001 cm⁻¹ was too coarse for the field-strength test at small angles. The step is now one ten-thousandth of the distance from the frequency to the nearest pole. The tested quantities, the angles covered and all tolerances are unchanged.

Diff:

```diff
@@ -99,5 +99,7 @@
 
 
-def slope_long(w, theta, step=1e-3):
+def slope_long(w, theta):
+    """Central difference; the step shrinks with the distance to the nearest pole."""
+    step = 1e-4 * np.min(np.abs(w - wT))
     return (eps_long(w + step, theta) - eps_long(w - step, theta)) / (2 * step)
 
```

The mended program passes:

```
GaN-like inputs are rough typical values
input transverse: perp 560, z 530 cm^-1
input longitudinal: perp 740, z 735 cm^-1
input eps_inf: perp 5.2, z 5.4
static eps: perp 9.08, z 10.39
random crystals, worst error in W: 2.0e-15 (1000 cm^-1)^2
GaN, worst error in W: 3.3e-16 (1000 cm^-1)^2
theta  0 deg: lower 560.00, upper 735.00 cm^-1
theta 15 deg: lower 558.05, upper 735.37 cm^-1
theta 30 deg: lower 552.69, upper 736.35 cm^-1
theta 45 deg: lower 545.27, upper 737.62 cm^-1
theta 60 deg: lower 537.71, upper 738.84 cm^-1
theta 75 deg: lower 532.08, upper 739.69 cm^-1
theta 90 deg: lower 530.00, upper 740.00 cm^-1
45 deg: weight a 0.4906, b 0.5094
45 deg: A 543843, B 297558 cm^-2
45 deg: cross term under the root 6.0269e+07 cm^-4
45 deg: leading error in W 244.7 cm^-2
45 deg: lower 67.60, upper 91.45 meV
span: lower 30.00, upper 5.00 cm^-1
max error of sqrt(B) 0.224, of sqrt(A) 0.166 cm^-1
max error of sin^2 law: lower 0.060, upper 0.119 cm^-1
at 545 cm^-1: eps perp 78.61, z -81.44
at 545 cm^-1: angle 45.51 deg
45 deg, w to q: lower 88.21, upper 1.79 deg
45 deg, field^2 lower/upper: 0.596 %
largest field^2 ratio: 0.596 % at 45 deg
input mass 0.2 m_e; laser 532 nm, index 2.4
q: Raman 0.0567, electron at threshold 0.693 nm^-1
retardation, lower, Raman q: -0.0437 cm^-1
retardation, lower, electron q: -2.93e-04 cm^-1
retardation, upper, Raman q: -1.3e-05 cm^-1
q for 1 cm^-1 first-order shift, lower: 0.0119 nm^-1
assumed linewidth 10 cm^-1: shift -0.017 cm^-1
carriers 1e+16 cm^-3: upper shift 0.26 cm^-1
carriers 1e+17 cm^-3: upper shift 2.61 cm^-1
carriers 1e+18 cm^-3: upper shift 27.64 cm^-1
q v_th/omega at 300 K: Raman 0.062, electron 0.752
assumed band drop 50 cm^-1, c axis 0.52 nm
short-range lowering at electron q along z, full drop assumed at pi/c: 1.61 cm^-1
interface factor exp(-2qd), d = 3 nm: 0.0157
all assertions hold
```
